**Hole starvation and logarithmic thinning of a silicon wall**

The program examines the hole-supply ratio R = 2ε Σ n exp(−εn²), where ε = E₁/kT, E₁ is the valence-edge shift of a wall of width w, and n labels its subbands. It asserts agreement of R with numerically computed slab levels and a bulk flux integral, and agreement of the surface hit rate with a leaky-well resonance. A two-dimensional block joined to a narrow slot is used to assert the low equilibrium hole density and the evanescent entry of bulk holes. Further assertions cover the late-time width formula, the convergence of unequal walls, the finite-barrier width and the image energy. For the chosen parameters, a 10 nm wall thins to 1.87 nm in 600 s, where R is about 1.0 × 10⁻⁵. Doubling the time removes another 0.051 nm, less than one atomic-layer spacing. The output also shows that surface penetration and especially wall orientation can change the width substantially, so 1.87 nm is a model value and not a prediction for every porous layer.

## Program and output

```python
"""
Result under test: a silicon wall of thickness w in an anodic HF etch receives
thermal holes at the fraction R = 2*eps*sum_n n*exp(-eps*n^2) of the bulk rate,
eps = E1/kT, E1 = (pi*hbar)^2/(2*m*w^2).  With dw/dt = -2*v*R the wall thins
only logarithmically at late times.  E1: lowering of the wall valence edge;
m: heavy-hole mass; v: recession speed of a bulk-like surface; T: temperature.
Energies are in eV and lengths in nm unless a name says otherwise.
Material parameters are rough typical values for p-type silicon.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import lambertw

q = const.e
HB0 = const.hbar**2 / (2 * const.m_e) / q * 1e18      # hbar^2/(2 m0), eV nm^2
COUL = q / (4 * np.pi * const.epsilon_0) * 1e9        # e^2/(4 pi eps0), eV nm
mass, temperature = 0.28, 300.0
HB = HB0 / mass
kT = const.k * temperature / q
lattice = 0.543
atoms_cm3 = 8 / (lattice * 1e-7)**3
current_A_cm2 = 0.010
speed = current_A_cm2 / (2 * q * atoms_cm3) * 1e7     # nm/s
start_width, etch_time = 10.0, 600.0
acceptors_cm3 = 1e16
orders = np.arange(1, 201)


def supply(eps):
    return 2 * eps * np.sum(orders * np.exp(-eps * orders**2))


def supply_velocity_weighted(eps):
    """Capture probability per hit proportional to normal velocity."""
    return 4 * eps**1.5 / np.sqrt(np.pi) * np.sum(
        orders**2 * np.exp(-eps * orders**2))


def widths(times, start=start_width, law=supply, thermal=kT):
    def slope(t, y):
        return [-2 * speed * law(HB * np.pi**2 / (y[0]**2 * thermal))]
    sol = solve_ivp(slope, (0, max(times)), [start], method="LSODA",
                    t_eval=times, rtol=1e-10, atol=1e-12)
    assert sol.success
    return sol.y[0]


# Attempt rate: complex resonance of a well closed by a weakly leaky delta wall.
beta = 200.0                                          # hbar = m = width = 1
for n in (1, 2, 3):
    root = mp.findroot(lambda k: (1j * k - beta) * mp.sin(k) - k * mp.cos(k),
                       mp.mpc(n * np.pi / (1 + 1 / beta), -1e-5))
    k_real = float(mp.re(root))
    loss = -float(mp.im(root**2))
    transmission = 1 / (1 + beta**2 / (4 * k_real**2))
    assert abs(k_real - n * np.pi) < 0.1
    assert abs(loss / (k_real / 2 * transmission) - 1) < 0.02

# Supply ratio: numerical slab levels and quadrature of the bulk thermal flux.
for width in (2.5, 6.0):
    points = 1200
    step = width / (points + 1)
    levels = eigh_tridiagonal(np.full(points, 2 * HB / step**2),
                              np.full(points - 1, -HB / step**2),
                              select="i", select_range=(0, 29))[0]
    wave = np.sqrt(levels / HB)
    wall_flux = np.sum(2 * HB * wave / (2 * width) * np.exp(-levels / kT))
    bulk_flux = quad(lambda k: 2 * HB * k * np.exp(-HB * k * k / kT)
                     / (2 * np.pi), 0, 8)[0]
    eps = HB * np.pi**2 / width**2 / kT
    assert abs(wall_flux / bulk_flux / supply(eps) - 1) < 1e-3
assert abs(supply(0.2) - (1 - 0.2 / 6 - 0.2**2 / 60)) < 1e-4
assert abs(supply(12.0) / (24 * np.exp(-12.0)) - 1) < 1e-6
assert np.all(np.diff([supply(x) for x in np.linspace(0.02, 25, 300)]) < 0)
assert abs(supply_velocity_weighted(0.01) - 1) < 1e-6

# Bulk block joined to a narrow wall: thermal density and evanescent entry.
hx, hy, slot_width = 0.25, 0.5, 3.0
sites = [(i, j) for j in range(1, 24) for i in range(1, 48)]
sites += [(i, j) for j in range(24, 52) for i in range(19, 30)]
index = {site: number for number, site in enumerate(sites)}
ham = np.zeros((len(sites), len(sites)))
for (i, j), number in index.items():
    ham[number, number] = 2 * HB * (1 / hx**2 + 1 / hy**2)
    for neighbour, h in (((i + 1, j), hx), ((i, j + 1), hy)):
        if neighbour in index:
            other = index[neighbour]
            ham[number, other] = ham[other, number] = -HB / h**2
energy, states = eigh(ham)
density = (states**2) @ np.exp(-energy / kT) / (hx * hy)
thermal_length = np.sqrt(4 * np.pi * HB / kT)
slot_line = sum(density[index[(i, 38)]] for i in range(19, 30)) * hx
slot_eps = HB * np.pi**2 / slot_width**2 / kT
slot_theory = np.sum(np.exp(-slot_eps * orders**2)) / thermal_length
block_density = density[index[(24, 12)]]
assert abs(slot_line / slot_theory - 1) < 0.06        # finite grid spacing
assert abs(block_density * thermal_length**2 - 1) < 0.04
connected_ratio = slot_line / slot_width / block_density
formula_ratio = slot_theory * thermal_length**2 / slot_width
amp = [abs(states[index[(24, j)], 0]) for j in (28, 34)]
kappa_grid = np.log(amp[0] / amp[1]) / (6 * hy)
kappa_theory = np.sqrt((np.pi / slot_width)**2 - energy[0] / HB)
assert abs(kappa_grid / kappa_theory - 1) < 0.05      # finite grid spacing

# Wall thinning, late-time formula, and convergence of unequal walls.
length = np.pi * np.sqrt(HB / kT)
times = np.array([1.0, 10.0, 60.0, etch_time, np.sqrt(2) * etch_time,
                  2 * etch_time])
history = widths(times)
final, middle, doubled = history[3:]
eps_final = (length / final)**2
shift = eps_final * kT
ratio_final = supply(eps_final)
amplitude = 8 * speed * etch_time / length
eps_late = -2.5 * lambertw(-0.4 * amplitude**-0.4, -1).real
late_width = length / np.sqrt(eps_late)
assert abs(late_width / final - 1) < 0.02
eps_mid = (length / middle)**2
log_loss = length / (2 * eps_mid**1.5) * (
    1 + 2.5 / eps_mid + 8.75 / eps_mid**2)
assert abs((final - doubled) / (log_loss * np.log(2)) - 1) < 0.04
assert final - doubled < lattice / 4
from_thin = widths([etch_time], start=8.0)[0]
from_thick = widths([etch_time], start=12.0)[0]
delay = quad(lambda w: 1 / (2 * speed * supply((length / w)**2)), 8, 12)[0]
spread = from_thick - from_thin
assert abs(spread / (2 * speed * ratio_final * delay) - 1) < 0.02

# Finite surface barrier: width that gives the same hole shift.
barrier = 3.0
k_in = np.sqrt(shift / HB)
k_out = np.sqrt((barrier - shift) / HB)
finite_width = 2 / k_in * np.arctan(k_out / k_in)
grid = np.linspace(-4, 4, 8001)
step = grid[1] - grid[0]
potential = np.where(np.abs(grid) < finite_width / 2, 0.0, barrier)
ground = eigh_tridiagonal(2 * HB / step**2 + potential,
                          np.full(len(grid) - 1, -HB / step**2),
                          select="i", select_range=(0, 0))[0][0]
assert abs(ground / shift - 1) < 0.01

# Local empirical pseudopotential, no spin-orbit coupling; wave vectors in 2pi/a.
gvec = np.array([(a, b, c) for a in range(-5, 6) for b in range(-5, 6)
                 for c in range(-5, 6) if a % 2 == b % 2 == c % 2
                 and a*a + b*b + c*c <= 27])
rydberg = const.value("Rydberg constant times hc in eV")
form = {3: -0.21 * rydberg, 8: 0.04 * rydberg, 11: 0.08 * rydberg}
diff = gvec[:, None, :] - gvec[None, :, :]
square = np.sum(diff**2, axis=2)
crystal = np.zeros(square.shape)
for value, strength in form.items():
    crystal[square == value] = strength
crystal *= np.cos(np.pi / 4 * diff.sum(axis=2))
unit = 2 * np.pi / lattice


def bands(k):
    kinetic = HB0 * unit**2 * np.sum((gvec + k)**2, axis=1)
    return eigh(crystal + np.diag(kinetic), eigvals_only=True,
                subset_by_index=[0, 4])


top = bands(np.zeros(3))[3]
pseudo_gap = min(bands(np.array([x, 0, 0]))[4]
                 for x in np.linspace(0.6, 1.0, 21)) - top
assert 0.5 < pseudo_gap < 1.5
pseudo_mass = HB0 * (0.03 * unit)**2 / (top - bands(np.array([0.03, 0, 0]))[3])
same_shift = {}
for name, direction in (("100", (1, 0, 0)), ("110", (1, 1, 0)),
                        ("111", (1, 1, 1))):
    normal = np.array(direction) / np.linalg.norm(direction)
    k_need = brentq(lambda k: top - bands(k * normal)[3] - shift, 0.01, 0.6,
                    xtol=1e-6)
    same_shift[name] = np.pi / (k_need * unit)
at_final = bands(np.array([np.pi / final / unit, 0, 0]))
heavy_shift, light_shift = top - at_final[3], top - at_final[1]

# Image energy at mid-wall, checked from the electrostatic boundary conditions.
eps_si = 11.7


def image_energy(eps_out):
    gamma = (eps_si - eps_out) / (eps_si + eps_out)
    return -COUL / (eps_si * final) * np.log(1 - gamma)


for eps_out in (1.8, 80.0):
    def response(k):
        h = k * final / 2
        matrix = [[np.cosh(h), -1], [eps_si * np.sinh(h), eps_out]]
        return np.linalg.solve(matrix, [-np.exp(-h), eps_si * np.exp(-h)])[0]
    direct = COUL / (2 * eps_si) * quad(response, 0, 25)[0]
    assert abs(direct / image_energy(eps_out) - 1) < 1e-4

# Other neglected effects and limits of protection.
other_capture = widths([etch_time], law=supply_velocity_weighted)[0]
warm = widths([etch_time], thermal=const.k * 330 / q)[0]
dos_mass = 0.8
nv_cm3 = 2 * (dos_mass * const.m_e * const.k * temperature
              / (2 * np.pi * const.hbar**2))**1.5 * 1e-6
degeneracy = acceptors_cm3 / nv_cm3 / 2**1.5
charge_half = q * acceptors_cm3 * 1e6 * final * 1e-9 / 2
acceptor_mV = 1e3 * (charge_half * final * 1e-9 / (4 * eps_si
              * const.epsilon_0) + charge_half / 0.10)  # 0.10 F/m^2 interface
arrival = acceptors_cm3 * 100 * np.sqrt(
    const.k * temperature / (2 * np.pi * mass * const.m_e))
capture = current_A_cm2 / (2 * q) / arrival
wall_speed = 2 * speed * ratio_final
absorption_cm = 1e4
photon_flux = atoms_cm3 * wall_speed * 1e-7 / (absorption_cm * final * 1e-7)
electron_shift = HB0 / 0.92 * np.pi**2 / final**2
wide_gap = 1.12 + shift + electron_shift

print(f"Heavy-hole mass: {mass:.2f} m0")
print(f"Temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"Tip current density: {1e3*current_A_cm2:.1f} mA/cm2")
print(f"Silicon atom density: {atoms_cm3:.3e} cm^-3")
print(f"Bulk-like recession speed v: {speed:.3f} nm/s")
print(f"Initial wall: {start_width:.1f} nm; etch time: {etch_time:.0f} s")
print(f"Length lambda: {length:.3f} nm")
for width in (5.0, 3.0, 2.0):
    e = (length / width)**2
    print(f"w={width:.0f} nm: E1={e*kT:.4f} eV, eps={e:.3f}, R={supply(e):.3e}")
print(f"Joined 3 nm wall/bulk hole density, grid: {connected_ratio:.5f}")
print(f"Same density ratio, formula: {formula_ratio:.5f}")
print(f"Evanescent kappa, grid: {kappa_grid:.3f} nm^-1")
print(f"Evanescent kappa, formula: {kappa_theory:.3f} nm^-1")
print(f"No-confinement wall lifetime: {start_width/(2*speed):.3f} s")
for t, w in zip(times[:3], history[:3]):
    print(f"Wall width at {t:.0f} s: {w:.3f} nm")
print(f"Final wall width at 600 s: {final:.4f} nm")
print(f"Late-time formula width: {late_width:.4f} nm")
print(f"Final hole shift: {shift:.4f} eV; eps: {eps_final:.3f}")
print(f"Final supply ratio R: {ratio_final:.3e}")
print(f"Final thinning speed, both faces: {wall_speed:.3e} nm/s")
print(f"Further loss from 600 to 1200 s: {final-doubled:.4f} nm")
print(f"Atomic-layer spacing a/4: {lattice/4:.4f} nm")
print(f"Final spread, starts 8 and 12 nm: {spread:.3e} nm")
print(f"Electron shift: {electron_shift:.4f} eV")
print(f"Widened gap (bulk 1.12 eV): {wide_gap:.3f} eV")
print(f"Same-shift width, {barrier:.0f} eV barrier: {finite_width:.3f} nm")
print(f"Pseudopotential bulk gap: {pseudo_gap:.3f} eV")
print(f"Pseudopotential [100] heavy mass: {pseudo_mass:.3f} m0")
for name, width in same_shift.items():
    print(f"Pseudopotential same-shift width [{name}]: {width:.3f} nm")
print(f"Pseudopotential heavy shift at final w: {heavy_shift:.3f} eV")
print(f"Pseudopotential light shift at final w: {light_shift:.3f} eV")
print(f"Image energy, outside permittivity 1.8: {image_energy(1.8):+.4f} eV")
print(f"Image energy, outside permittivity 80: {image_energy(80):+.4f} eV")
print(f"Final width, velocity-weighted capture: {other_capture:.3f} nm")
print(f"Final width at 330 K, same v: {warm:.3f} nm")
print(f"Acceptor density: {acceptors_cm3:.1e} cm^-3")
print(f"Leading degeneracy correction: {100*degeneracy:.4f} %")
print(f"Acceptor potential in wall: {acceptor_mV:.4f} mV")
print(f"Tip capture probability at flat band: {capture:.2e}")
print(f"Evanescent density length w/(2 pi): {final/(2*np.pi):.3f} nm")
print(f"Assumed optical absorption: {absorption_cm:.1e} cm^-1")
print(f"Photon flux matching thermal holes: {photon_flux:.2e} cm^-2 s^-1")
print("PASS")
```

It prints:

```
Heavy-hole mass: 0.28 m0
Temperature: 300 K; kT: 0.02585 eV
Tip current density: 10.0 mA/cm2
Silicon atom density: 4.997e+22 cm^-3
Bulk-like recession speed v: 6.246 nm/s
Initial wall: 10.0 nm; etch time: 600 s
Length lambda: 7.208 nm
w=5 nm: E1=0.0537 eV, eps=2.078, R=5.223e-01
w=3 nm: E1=0.1492 eV, eps=5.772, R=3.594e-02
w=2 nm: E1=0.3357 eV, eps=12.987, R=5.948e-05
Joined 3 nm wall/bulk hole density, grid: 0.00875
Same density ratio, formula: 0.00844
Evanescent kappa, grid: 0.968 nm^-1
Evanescent kappa, formula: 0.981 nm^-1
No-confinement wall lifetime: 0.801 s
Wall width at 1 s: 3.434 nm
Wall width at 10 s: 2.351 nm
Wall width at 60 s: 2.085 nm
Final wall width at 600 s: 1.8687 nm
Late-time formula width: 1.8533 nm
Final hole shift: 0.3846 eV; eps: 14.876
Final supply ratio R: 1.030e-05
Final thinning speed, both faces: 1.287e-04 nm/s
Further loss from 600 to 1200 s: 0.0510 nm
Atomic-layer spacing a/4: 0.1358 nm
Final spread, starts 8 and 12 nm: 4.564e-05 nm
Electron shift: 0.1170 eV
Widened gap (bulk 1.12 eV): 1.622 eV
Same-shift width, 3 eV barrier: 1.433 nm
Pseudopotential bulk gap: 0.820 eV
Pseudopotential [100] heavy mass: 0.283 m0
Pseudopotential same-shift width [100]: 1.720 nm
Pseudopotential same-shift width [110]: 0.685 nm
Pseudopotential same-shift width [111]: 1.040 nm
Pseudopotential heavy shift at final w: 0.333 eV
Pseudopotential light shift at final w: 0.583 eV
Image energy, outside permittivity 1.8: +0.0871 eV
Image energy, outside permittivity 80: -0.0367 eV
Final width, velocity-weighted capture: 1.765 nm
Final width at 330 K, same v: 1.778 nm
Acceptor density: 1.0e+16 cm^-3
Leading degeneracy correction: 0.0197 %
Acceptor potential in wall: 0.0217 mV
Tip capture probability at flat band: 6.14e-07
Evanescent density length w/(2 pi): 0.297 nm
Assumed optical absorption: 1.0e+04 cm^-1
Photon flux matching thermal holes: 3.44e+14 cm^-2 s^-1
PASS
```
